# A four-point probe parallel to the insulating edge of a sheet: verification in Python

```python
# RESULT UNDER TEST
# An equally spaced four-point probe (pitch s) parallel to an insulating edge
# at distance d reads, with the unbounded-sheet rule R = (pi/ln 2) V/I,
#     R_apparent / R_sheet = 1 + ln[(4s^2+4d^2)/(s^2+4d^2)] / (2 ln 2),
# which is about 1.34 at d = s.
# Symbols: I current through the outer tips, V voltage between the inner tips,
# R_sheet sheet resistance. In the tests lengths are in units of s and
# voltages in units of I * R_sheet.
import numpy as np
from scipy.sparse import diags, kron
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy.special import k0


def edge_factor(d):
    """Derived closed formula, d in units of the pitch."""
    return 1 + np.log((4 + 4 * d**2) / (1 + 4 * d**2)) / (2 * np.log(2))


def image_voltage(tips, d):
    """Explicit sum over real and image currents; tips = four x positions."""
    def potential(x):
        total = 0.0
        for x_source, current in ((tips[0], 1.0), (tips[3], -1.0)):
            for height in (0.0, 2 * d):
                total -= current * np.log(np.hypot(x - x_source, height))
        return total / (2 * np.pi)
    return potential(tips[1]) - potential(tips[2])


def graded_nodes(length, h):
    """Uniform mesh up to 6 pitches, then cells growing by 10 percent."""
    nodes = list(np.arange(0, 6 + h / 2, h))
    step = 1.1 * h
    while nodes[-1] + step < 0.97 * length:
        nodes.append(nodes[-1] + step)
        step *= 1.1
    nodes.append(length)
    return np.array(nodes)


def stiffness_and_widths(nodes):
    gaps = np.diff(nodes)
    n = len(nodes)
    difference = diags([-np.ones(n - 1), np.ones(n - 1)], [0, 1],
                       shape=(n - 1, n))
    widths = np.zeros(n)
    widths[:-1] += gaps / 2
    widths[1:] += gaps / 2
    return difference.T @ diags(1 / gaps) @ difference, diags(widths)


def network_voltage(x, y, distances, grounded_edge=False):
    """Resistor network, no images. The midline x = 0 is at zero potential
    by antisymmetry; outer boundaries are insulating unless grounded."""
    kx, mx = stiffness_and_widths(x)
    ky, my = stiffness_and_widths(y)
    matrix = (kron(kx, my) + kron(mx, ky)).tocsr()
    free = np.ones((len(x), len(y)), dtype=bool)
    free[0, :] = False
    if grounded_edge:
        free[:, 0] = False
    keep = np.flatnonzero(free.ravel())
    solver = splu(matrix[keep][:, keep].tocsc(),
                  permc_spec="MMD_AT_PLUS_A")
    outer = np.argmin(abs(x - 1.5))
    inner = np.argmin(abs(x - 0.5))
    result = []
    for d in distances:
        row = np.argmin(abs(y - d))
        assert abs(y[row] - d) < 1e-9
        source = np.zeros(free.size)
        source[outer * len(y) + row] = 1.0
        phi = np.zeros(free.size)
        phi[keep] = solver.solve(source[keep])
        result.append(2 * phi[inner * len(y) + row])
    return np.array(result)


# ---- Network tests of the unbounded sheet and of the edge factor ----
unbounded_formula = np.log(2) / np.pi
fine = graded_nodes(1000.0, 1 / 16)
coarse = graded_nodes(1000.0, 1 / 8)
both_sides = np.concatenate((-fine[:0:-1], fine))
unbounded_network = network_voltage(fine, both_sides, [0.0])[0]
assert abs(unbounded_network / unbounded_formula - 1) < 2e-3

distances = np.array([0.0, 1.0, 2.0, 4.0])
edge_network = network_voltage(fine, fine, distances)
factor_network = edge_network / unbounded_formula
# tolerance: mesh error of order (h/s)^2 with h = s/16
assert np.allclose(factor_network, edge_factor(distances), rtol=2e-3)
factor_coarse = network_voltage(coarse, coarse, [1.0])[0] / unbounded_formula
mesh_shift = factor_network[1] - factor_coarse
assert abs(mesh_shift) < 5e-3

grounded_factor = network_voltage(fine, fine, [1.0], True)[0]
grounded_factor /= unbounded_formula
assert abs(grounded_factor - (2 - edge_factor(1.0))) < 3e-3

# ---- The same-sign image leaves the current injected at the tip unchanged --
angle = np.linspace(0, 2 * np.pi, 400, endpoint=False)
normal = np.array([np.cos(angle), np.sin(angle)])
point = np.array([[0.0], [1.0]]) + 0.5 * normal
flow = np.zeros_like(point)
for y_source in (1.0, -1.0):
    offset = point - np.array([[0.0], [y_source]])
    flow += offset / (2 * np.pi * np.sum(offset**2, axis=0))
tip_current = np.mean(np.sum(flow * normal, axis=0)) * 2 * np.pi * 0.5
assert abs(tip_current - 1) < 1e-10

# ---- Distance at which the error has fallen to one percent ----
ideal_tips = np.array([0.0, 1.0, 2.0, 3.0])
q = 2**0.02
one_percent_distance = np.sqrt((4 - q) / (4 * (q - 1)))
root = brentq(lambda d: image_voltage(ideal_tips, d) / unbounded_formula
              - 1.01, 1, 50)
assert abs(root - one_percent_distance) < 1e-6

# ---- Finite thickness: 3D image sum against logarithm plus decaying modes --
thick, r1, r2 = 1.0, 1.0, 2.0
n = np.arange(-20000, 20001)
sum_3d = np.sum(1 / np.sqrt(r1**2 + (2 * n * thick)**2)
                - 1 / np.sqrt(r2**2 + (2 * n * thick)**2))
m = np.arange(1, 30)
modes = 2 * np.sum(k0(m * np.pi * r1 / thick) - k0(m * np.pi * r2 / thick))
assert abs(sum_3d - (np.log(r2 / r1) + modes) / thick) < 1e-7
assert modes > 1e-3  # the decaying modes are visible in this thick test case

# ---- Worked example: rough typical values for a NiSi film on oxide ----
thickness_nm = 20.0
resistivity_uohm_cm = 15.0
pitch_mm = 1.0
edge_mm = 1.0
current_mA = 1.0
coupon_mm = 100.0
sheet_ohm = resistivity_uohm_cm * 1e-6 / (thickness_nm * 1e-7)
ratio = edge_factor(edge_mm / pitch_mm)
voltage_far_mV = current_mA * sheet_ohm * unbounded_formula
voltage_edge_mV = (current_mA * sheet_ohm
                   * image_voltage(ideal_tips, edge_mm / pitch_mm))
apparent_ohm = np.pi / np.log(2) * voltage_edge_mV / current_mA
apparent_resistivity = apparent_ohm * thickness_nm * 1e-7 * 1e6
apparent_thickness = resistivity_uohm_cm * 1e-6 / apparent_ohm * 1e7

# ---- Neglected effects for the same numbers ----
base = image_voltage(ideal_tips, edge_mm / pitch_mm)
edge_error_mm, tip_error_mm = 0.05, 0.01
edge_shift = image_voltage(ideal_tips, (edge_mm - edge_error_mm)
                           / pitch_mm) / base - 1
moved = ideal_tips.copy()
moved[1] -= tip_error_mm / pitch_mm
tip_shift = image_voltage(moved, edge_mm / pitch_mm) / base - 1

width = coupon_mm / pitch_mm
coupon_x = graded_nodes(width / 2, 1 / 16)
coupon_y = graded_nodes(width, 1 / 16)
coupon_voltage = network_voltage(coupon_x, coupon_y, [1.0])[0]
remote_rise = coupon_voltage - edge_network[1]
# leading far images in the two side edges; 20 percent covers the top edge
# and the coarse outer mesh
assert abs(remote_rise / (np.pi / (2 * width**2)) - 1) < 0.2
remote_shift = remote_rise / edge_network[1]

tip_radius_um = 25.0
# scale only: equipotential tips lower the reading by a small multiple of it
radius_scale = (tip_radius_um / (pitch_mm * 1e3))**2
temperature_coefficient = 0.003   # per K, rough value for a metallic silicide
drift_K = 1.0
oxide_nm = 145.0
k_silicon, k_oxide = 150.0, 1.4   # W/(m K), rough
power_W = (current_mA * 1e-3)**2 * sheet_ohm
radius_m = tip_radius_um * 1e-6
heating_K = power_W * (1 / (4 * k_silicon * radius_m)
                       + oxide_nm * 1e-9 / (k_oxide * np.pi * radius_m**2))
oxide_resistivity = 1e14          # ohm cm, rough
leak_length_m = np.sqrt(oxide_resistivity * oxide_nm * 1e-7
                        / sheet_ohm) * 1e-2

print("TESTS (lengths in pitches, voltages in I*R_sheet)")
print(f"unbounded sheet V: formula {unbounded_formula:.5f}, "
      f"network {unbounded_network:.5f}")
for d, f_net in zip(distances, factor_network):
    print(f"factor at d/s = {d:.0f}: formula {edge_factor(d):.4f}, "
          f"network {f_net:.4f}")
print(f"mesh shift of factor at d=s, h=s/8 to s/16: {mesh_shift:.5f}")
print(f"grounded edge at d=s: formula {2 - edge_factor(1.0):.4f}, "
      f"network {grounded_factor:.4f}")
print(f"current leaving real tip / I: {tip_current:.6f}")
print(f"ln(8/5) = {np.log(8/5):.4f}, 2 ln 2 = {2*np.log(2):.4f}")
print(f"overestimate at d=s: {100*(edge_factor(1.0)-1):.2f} percent")
print(f"distance for 1 percent error: {one_percent_distance:.2f} pitches")
print("EXAMPLE (rough typical NiSi film on buried oxide)")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"film resistivity: {resistivity_uohm_cm:.0f} uohm cm")
print(f"pitch: {pitch_mm:.1f} mm, edge distance: {edge_mm:.1f} mm")
print(f"current: {current_mA:.1f} mA, coupon side: {coupon_mm:.0f} mm")
print(f"true sheet resistance: {sheet_ohm:.2f} ohm per square")
print(f"voltage far from edges: {voltage_far_mV:.3f} mV")
print(f"voltage near edge: {voltage_edge_mV:.3f} mV")
print(f"apparent sheet resistance: {apparent_ohm:.2f} ohm per square")
print(f"correction divisor: {ratio:.4f}")
print(f"false resistivity if thickness known: "
      f"{apparent_resistivity:.1f} uohm cm")
print(f"false thickness if resistivity known: {apparent_thickness:.1f} nm")
print("NEGLECTED EFFECTS (change of the voltage near the edge)")
print(f"edge closer by {edge_error_mm:.2f} mm: "
      f"{100*edge_shift:+.2f} percent")
print(f"tip 2 moved {tip_error_mm:.2f} mm toward tip 1: "
      f"{100*tip_shift:+.2f} percent")
print(f"three remote coupon edges: {100*remote_shift:+.3f} percent")
print(f"tip radius {tip_radius_um:.0f} um, scale (a/s)^2 without prefactor: "
      f"{100*radius_scale:.3f} percent")
print(f"temperature coefficient (rough): "
      f"{100*temperature_coefficient:.1f} percent per K")
print(f"room drift of {drift_K:.0f} K: "
      f"{100*temperature_coefficient*drift_K:.1f} percent")
print(f"Joule power scale I^2 R_sheet: {power_W*1e6:.2f} uW")
print(f"film heating, all this power under one tip: {heating_K*1e3:.2f} mK")
print(f"buried oxide: {oxide_nm:.0f} nm, {oxide_resistivity:.0e} ohm cm")
print(f"oxide leakage length: {leak_length_m:.0f} m")
print(f"vertical decay length t/pi: {thickness_nm/np.pi:.1f} nm")
print("no test failed")
```

Running it gives:

```
TESTS (lengths in pitches, voltages in I*R_sheet)
unbounded sheet V: formula 0.22064, network 0.22071
factor at d/s = 0: formula 2.0000, network 2.0007
factor at d/s = 1: formula 1.3390, network 1.3394
factor at d/s = 2: formula 1.1172, network 1.1176
factor at d/s = 4: formula 1.0325, network 1.0328
mesh shift of factor at d=s, h=s/8 to s/16: -0.00121
grounded edge at d=s: formula 0.6610, network 0.6613
current leaving real tip / I: 1.000000
ln(8/5) = 0.4700, 2 ln 2 = 1.3863
overestimate at d=s: 33.90 percent
distance for 1 percent error: 7.31 pitches
EXAMPLE (rough typical NiSi film on buried oxide)
film thickness: 20 nm
film resistivity: 15 uohm cm
pitch: 1.0 mm, edge distance: 1.0 mm
current: 1.0 mA, coupon side: 100 mm
true sheet resistance: 7.50 ohm per square
voltage far from edges: 1.655 mV
voltage near edge: 2.216 mV
apparent sheet resistance: 10.04 ohm per square
correction divisor: 1.3390
false resistivity if thickness known: 20.1 uohm cm
false thickness if resistivity known: 14.9 nm
NEGLECTED EFFECTS (change of the voltage near the edge)
edge closer by 0.05 mm: +1.68 percent
tip 2 moved 0.01 mm toward tip 1: +1.05 percent
three remote coupon edges: +0.055 percent
tip radius 25 um, scale (a/s)^2 without prefactor: 0.063 percent
temperature coefficient (rough): 0.3 percent per K
room drift of 1 K: 0.3 percent
Joule power scale I^2 R_sheet: 7.50 uW
film heating, all this power under one tip: 0.90 mK
buried oxide: 145 nm, 1e+14 ohm cm
oxide leakage length: 139 m
vertical decay length t/pi: 6.4 nm
no test failed
```
